**Skin-effect cancellation in a copper–ferromagnet laminate**

The program tests the condition \(\mu_F=-t_N/t_F\), where \(t_N\) and \(t_F\) are the copper and ferromagnet thicknesses and \(\mu_F\) is the ferromagnet's relative in-plane permeability. It asserts that a finely layered stack approaches the averaged medium, and that a numerical search for the least resistance finds the required permeability for three different laminates. A symbolic expansion and the numerical period matrix confirm the residual attenuation of finite layers, and a finite-difference march confirms the impedance and the power balance. The permeability formula is compared with a time integration of the nonlinear Landau–Lifshitz–Gilbert equation. For 30 periods of 60 nm copper and 30 nm nickel, the output gives \(\mu_F=-2\) at 12.41 GHz and a lossless resistance 1.3% above dc. With bulk conductivities and a rough nickel damping of 0.04, the sheet resistance rises from 8.66 to 16.70 mΩ per square, against 29.06 for solid copper of equal thickness. The program also sizes detuning, surface scattering, warming, spin waves, displacement current and edge crowding in an isolated strip. The crowding estimate treats the strip as a sheet of zero thickness, which gives 1.57 times the dc resistance. For a strip 20 µm wide and 2.70 µm thick, averaging the interaction over the thickness gives about 2.0 times dc.

## Numerical verification

```python
"""
Result under test: a fine laminate of copper (thickness t_n, relative
permeability 1) and ferromagnet (thickness t_f, relative permeability mu_f),
carrying current along its layers, has no skin effect across its thickness
when t_n + mu_f*t_f = 0, i.e. mu_f = -t_n/t_f (magnetic loss neglected).

Symbols: E electric field along the current; h minus the in-plane magnetic
field across the current; time factor exp(i*omega*t);
  dE/dz = i*omega*mu0*mu*h,   dh/dz = sigma*E.
The far face has h = 0, h at the near face is the whole current per unit width, and the
surface impedance is E/h at the near face. Each period is the symmetric cell
(half ferromagnet, copper, half ferromagnet). sigma_bar and mu_bar are
thickness-weighted means. SI units inside, engineering units in the output.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import dblquad, quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

mu0 = const.mu_0
bohr_magneton = const.physical_constants["Bohr magneton"][0]

# Rough typical room-temperature values for copper and nickel
sigma_n, sigma_f = 58e6, 14e6          # S/m
t_n, t_f, periods = 60e-9, 30e-9, 30   # m, m, count
b_sat, b_bias = 0.6, 0.05              # T: mu0*Ms and mu0*(bias field)
g_factor, alpha_ni = 2.2, 0.04
exchange = 1e-11                       # J/m
free_path_cu = 40e-9                   # m

gamma = g_factor * bohr_magneton / const.hbar
period = t_n + t_f
depth = periods * period
ratio = t_n / t_f
sigma_bar = (sigma_n * t_n + sigma_f * t_f) / period
r_dc = 1 / (sigma_bar * depth)


def layer_matrix(omega, mu, sigma, t):
    k = np.sqrt(1j * omega * mu0 * mu * sigma + 0j)
    c, s = np.cosh(k * t), np.sinh(k * t)
    return np.array([[c, 1j * omega * mu0 * mu * s / k],
                     [sigma * s / k, c]])


def cell_matrix(omega, mu_f, tn=t_n, tf=t_f, sn=sigma_n, sf=sigma_f):
    half = layer_matrix(omega, mu_f, sf, tf / 2)
    return half @ layer_matrix(omega, 1.0, sn, tn) @ half


def impedance(omega, mu_f, n=periods, **kw):
    total = np.linalg.matrix_power(cell_matrix(omega, mu_f, **kw), n)
    return total[0, 0] / total[1, 0]


def march(omega, mu_f, sub=12):
    """Finite-difference march through every layer, with power integrals."""
    e, h, joule, magnetic = 1 + 0j, 0j, 0.0, 0.0
    cell = [(mu_f, sigma_f, t_f / 2), (1.0, sigma_n, t_n),
            (mu_f, sigma_f, t_f / 2)]
    for _ in range(periods):
        for mu, sigma, t in cell:
            dz = t / sub
            for _ in range(sub):
                joule += 0.5 * sigma * dz * abs(e)**2
                h += 0.5 * sigma * dz * e
                magnetic += -omega * mu0 * np.imag(mu) * abs(h)**2 * dz
                e += 1j * omega * mu0 * mu * dz * h
                h += 0.5 * sigma * dz * e
                joule += 0.5 * sigma * dz * abs(e)**2
    return e / h, joule / abs(h)**2, magnetic / abs(h)**2, 1 / abs(e)


def film_mu(omega, alpha=0.0, bs=b_sat):
    """In-plane permeability of a film magnetized along the current."""
    w_h = gamma * b_bias + 1j * alpha * omega
    w_b = w_h + gamma * bs
    return (w_b**2 - omega**2) / (w_h * w_b - omega**2)


def slab(omega, mu_mean, sigma, thick, k2_extra=0.0):
    k = np.sqrt(1j * omega * mu0 * mu_mean * sigma + k2_extra + 0j)
    return k / (sigma * np.tanh(k * thick))


# Working frequency: closed formula against a numerical root
w_h0, w_b0 = gamma * b_bias, gamma * (b_bias + b_sat)
omega0 = np.sqrt(w_b0 * (w_b0 + ratio * w_h0) / (1 + ratio))
w_res = np.sqrt(w_h0 * w_b0)
root = brentq(lambda w: film_mu(w).real + ratio, 1.01 * w_res, w_b0)
assert abs(root / omega0 - 1) < 1e-9
mu_req = -ratio
f0 = omega0 / (2 * np.pi)

# Permeability formula against the nonlinear equation of motion in time
b0_red, w_red, drive = b_bias / b_sat, omega0 / (gamma * b_sat), 1e-4


def llg(t, m):
    b = np.array([b0_red, drive * np.cos(w_red * t), -m[2]])
    torque = np.cross(m, b)
    return -(torque + alpha_ni * np.cross(m, torque)) / (1 + alpha_ni**2)


cycle = 2 * np.pi / w_red
times = 80 * cycle + np.arange(5 * 64) * cycle / 64
sol = solve_ivp(llg, (0, 85 * cycle), [1.0, 0.0, 0.0], method="DOP853",
                t_eval=times, rtol=1e-9, atol=1e-13)
mu_time = 1 + 2 * np.mean(sol.y[1] * np.exp(-1j * w_red * times)) / drive
mu_lossy = film_mu(omega0, alpha_ni)
assert abs(mu_time - mu_lossy) < 2e-3 * abs(mu_lossy)

# Fine-layer limit: layered stack against averaged medium, several mu_f
for trial in (1.0, -5.0, 4.0, mu_req):
    fine = impedance(omega0, trial, n=10 * periods, tn=t_n / 10, tf=t_f / 10)
    mean = (t_n + trial * t_f) / period
    target = r_dc if trial == mu_req else slab(omega0, mean, sigma_bar, depth)
    assert abs(fine / target - 1) < 0.01

# The permeability of least resistance, found by search
best = []
for tn, tf, sf in ((60e-9, 30e-9, 14e6), (45e-9, 45e-9, 14e6),
                   (65e-9, 25e-9, 3e6)):
    res = minimize_scalar(
        lambda m: impedance(omega0, m, tn=tn, tf=tf, sf=sf).real * 1e3,
        bounds=(-3 * tn / tf, 1.0), method="bounded",
        options={"xatol": 1e-6})
    best.append(res.x)
    assert abs(res.x * tf / tn + 1) < 0.02

# Residual attenuation at zero mean permeability: symbolic expansion
m, g1, g2, eps = sp.symbols("m g1 g2 epsilon")


def series_exp(x):
    total, term = sp.eye(2), sp.eye(2)
    for j in range(1, 5):
        term = term * x / j
        total = total + term
    return total


copper = series_exp(eps * sp.Matrix([[0, m], [g1, 0]]))
magnet = series_exp(eps * sp.Matrix([[0, -m], [g2, 0]]))
half_trace = sp.expand((copper * magnet).trace() / 2)
assert sp.simplify(half_trace.coeff(eps, 0) - 1) == 0
assert all(sp.simplify(half_trace.coeff(eps, j)) == 0 for j in (1, 2, 3))
assert sp.simplify(half_trace.coeff(eps, 4) + m**2 * (g1 + g2)**2 / 24) == 0

# The same attenuation from the numerical period matrix
for sf in (sigma_f, 1e6, 100e6):
    sb = (sigma_n * t_n + sf * t_f) / period
    k_num = np.arccosh(np.trace(cell_matrix(omega0, mu_req, sf=sf)) / 2)
    k_num = k_num / period
    assert abs(k_num**2 / (omega0 * mu0 * t_n * sb)**2 * 12 - 1) < 0.02
k_res = omega0 * mu0 * t_n * sigma_bar / np.sqrt(12)
delta_bar = np.sqrt(2 / (omega0 * mu0 * sigma_bar))
delta_cu = np.sqrt(2 / (omega0 * mu0 * sigma_n))
assert abs(k_res * np.sqrt(3) * delta_bar**2 / t_n - 1) < 1e-9

# Lossless laminate: matrix, march, Joule integral, small-excess formula
r_ideal = impedance(omega0, mu_req).real
z_march, joule0, mag0, field_ratio = march(omega0, mu_req)
assert abs(z_march.real / r_ideal - 1) < 1e-3
assert abs(joule0 / r_ideal - 1) < 1e-3 and mag0 == 0
excess = r_ideal / r_dc - 1
assert abs(excess / ((k_res * depth)**2 / 3) - 1) < 0.04
r_coarse = impedance(omega0, mu_req, n=periods // 2,
                     tn=2 * t_n, tf=2 * t_f).real
assert abs((r_coarse / r_dc - 1) / excess - 4) < 0.2

# Tolerance on the mean permeability for a ten percent rise
mu_tol = np.sqrt(4.5) / (omega0 * mu0 * sigma_bar * depth**2)
for sign in (1, -1):
    r_off = impedance(omega0, mu_req + sign * mu_tol * period / t_f).real
    assert abs((r_off - r_ideal) / r_dc / 0.1 - 1) < 0.12

# Comparison conductors of equal thickness
r_copper = slab(omega0, 1.0, sigma_n, depth).real
r_plain = impedance(omega0, 1.0).real
field_plain = march(omega0, 1.0)[3]

# Magnetic loss
r_lossy = impedance(omega0, mu_lossy).real
z_l, joule_l, magnetic_l, field_lossy = march(omega0, mu_lossy)
assert abs((joule_l + magnetic_l) / r_lossy - 1) < 2e-3
mean_lossy = (t_n + mu_lossy * t_f) / period
r_loss_formula = slab(omega0, mean_lossy, sigma_bar, depth, k_res**2).real
assert abs(r_loss_formula / r_lossy - 1) < 0.02
alpha_ok = brentq(lambda a: impedance(omega0, film_mu(omega0, a)).real
                  / r_dc - 1.1, 1e-6, 0.1)

# Detuning with nickel damping
detuned = [impedance(s * omega0, film_mu(s * omega0, alpha_ni)).real
           for s in (0.9, 1.1)]

# Diffuse surface scattering in the copper layers
kappa = t_n / free_path_cu
thin = 1.5 * quad(lambda u: (1 - u * u) * (1 - u / kappa
                  * (1 - np.exp(-kappa / u))), 0, 1)[0]
thin_def = 1.5 * dblquad(lambda z, u: (1 - u * u)
                         * (1 - np.exp(-z * kappa / u)), 0, 1, 0, 1)[0]
assert abs(thin - thin_def) < 1e-5
r_thin = impedance(omega0, mu_req, sn=thin * sigma_n).real
r_both = impedance(omega0, mu_lossy, sn=thin * sigma_n).real

# Warming by 75 K: rough 0.4 %/K resistivity rise, 5 % less magnetization
warming, temp_coeff, mag_drop = 75.0, 0.004, 0.05
hot = 1 + temp_coeff * warming
r_hot = impedance(omega0, film_mu(omega0, alpha_ni, (1 - mag_drop) * b_sat),
                  sn=sigma_n / hot, sf=sigma_f / hot).real

# First standing spin wave of a nickel layer with free surfaces
stiff = 2 * exchange * mu0 / b_sat
b_ex = stiff * (np.pi / t_f)**2
f_spin = gamma * np.sqrt((b_bias + b_ex) * (b_bias + b_ex + b_sat))
f_spin /= 2 * np.pi
pts = 60
lap = 2 * np.eye(pts) - np.eye(pts, k=1) - np.eye(pts, k=-1)
lap[0, 0] = lap[-1, -1] = 1
stiffness = b_bias * np.eye(pts) + stiff * lap * (pts / t_f)**2
zero = np.zeros((pts, pts))
dyn = np.block([[zero, stiffness + b_sat * np.eye(pts)], [-stiffness, zero]])
modes = np.sort(np.abs(np.linalg.eigvals(dyn).imag))[::2]
assert abs(gamma * modes[1] / (2 * np.pi) / f_spin - 1) < 2e-3


# Lateral crowding in an isolated strip, taken as a zero-thickness sheet
def strip_ratio(beta, cells):
    edges = np.linspace(0, 1, cells + 1)
    mid = 0.5 * (edges[1:] + edges[:-1])

    def primitive(x):
        return x * np.log(np.abs(x)) - x
    x = mid[:, None] - edges[None, :]
    kernel = primitive(x[:, :-1]) - primitive(x[:, 1:])
    j = np.linalg.solve(np.eye(cells) - 1j * beta * kernel, np.ones(cells))
    return np.mean(np.abs(j)**2) / abs(np.mean(j))**2


def potential(u):
    return u * np.log(u) + (1 - u) * np.log(1 - u) - 1


average = quad(potential, 0, 1)[0]
variance = quad(lambda u: (potential(u) - average)**2, 0, 1)[0]
assert abs((strip_ratio(0.05, 300) - 1) / (0.05**2 * variance) - 1) < 0.02
width = 20e-6
beta = omega0 * mu0 * sigma_bar * depth * width / (2 * np.pi)
crowding = strip_ratio(beta, 400)
assert abs(strip_ratio(beta, 200) / crowding - 1) < 0.02
displacement = omega0 * const.epsilon_0 / sigma_f


def show(label, value, unit="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Copper layer thickness", t_n * 1e9, "nm", ".0f")
show("Nickel layer thickness", t_f * 1e9, "nm", ".0f")
show("Number of periods", periods, "", "d")
show("Total thickness", depth * 1e6, "um", ".2f")
show("Copper conductivity (rough)", sigma_n / 1e6, "MS/m", ".0f")
show("Nickel conductivity (rough)", sigma_f / 1e6, "MS/m", ".0f")
show("Mean conductivity", sigma_bar / 1e6, "MS/m", ".2f")
show("Nickel mu0*Ms (rough)", b_sat, "T", ".2f")
show("Bias field mu0*H", b_bias, "T", ".2f")
show("Nickel g factor (rough)", g_factor, "", ".1f")
show("gamma/(2 pi)", gamma / (2e9 * np.pi), "GHz/T", ".2f")
show("Required nickel relative permeability", mu_req, "", ".3f")
show("Least-R permeability by search, 60/30 nm", best[0], "", ".4f")
show("Least-R permeability by search, 45/45 nm", best[1], "", ".4f")
show("Least-R permeability by search, 65/25 nm", best[2], "", ".4f")
show("Ferromagnetic resonance", w_res / (2e9 * np.pi), "GHz", ".2f")
show("Working frequency", f0 / 1e9, "GHz", ".2f")
show("Antiresonance", w_b0 / (2e9 * np.pi), "GHz", ".2f")
show("Skin depth of copper", delta_cu * 1e6, "um")
show("Skin depth at mean conductivity, mu=1", delta_bar * 1e6, "um")
show("Residual penetration length", 1e6 / k_res, "um", ".2f")
show("Laminate dc sheet resistance", r_dc * 1e3, "mOhm/sq")
show("Laminate R, lossless", r_ideal * 1e3, "mOhm/sq")
show("Lossless excess over dc", 100 * excess, "%", ".2f")
show("Excess from formula", 100 * (k_res * depth)**2 / 3, "%", ".2f")
show("Excess, layers twice as thick", 100 * (r_coarse / r_dc - 1), "%", ".2f")
show("Solid copper R, same thickness", r_copper * 1e3, "mOhm/sq", ".2f")
show("Laminate R with mu_f=1", r_plain * 1e3, "mOhm/sq", ".2f")
show("Far/near |E|, lossless laminate", field_ratio, "", ".4f")
show("Far/near |E|, laminate with mu_f=1", field_plain, "", ".4f")
show("Mean permeability giving 10 % rise", mu_tol, "", ".4f")
show("Nickel damping alpha (rough)", alpha_ni, "", ".3f")
show("Damped nickel permeability, real part", mu_lossy.real)
show("Damped nickel permeability, loss part", -mu_lossy.imag)
show("Laminate R with damping", r_lossy * 1e3, "mOhm/sq", ".2f")
show("Same from averaged formula", r_loss_formula * 1e3, "mOhm/sq", ".2f")
show("  of which Joule loss", joule_l * 1e3, "mOhm/sq", ".2f")
show("  of which magnetic loss", magnetic_l * 1e3, "mOhm/sq", ".2f")
show("Far/near |E| with damping", field_lossy)
show("Damping alpha for R 10 % above dc", alpha_ok, "", ".5f")
show("Damped R at 0.9 working frequency", detuned[0] * 1e3, "mOhm/sq", ".2f")
show("Damped R at 1.1 working frequency", detuned[1] * 1e3, "mOhm/sq", ".2f")
show("Copper mean free path (rough)", free_path_cu * 1e9, "nm", ".0f")
show("Thin-layer/bulk copper conductivity", thin)
show("Lossless R, thin-layer copper", r_thin * 1e3, "mOhm/sq", ".2f")
show("Damped R, thin-layer copper", r_both * 1e3, "mOhm/sq", ".2f")
show("Warming assumed", warming, "K", ".0f")
show("Resistivity rise assumed", 100 * (hot - 1), "%", ".0f")
show("Magnetization drop assumed", 100 * mag_drop, "%", ".0f")
show("Damped R when warm, bulk copper", r_hot * 1e3, "mOhm/sq", ".2f")
show("Nickel exchange stiffness (rough)", exchange * 1e12, "pJ/m", ".0f")
show("First standing spin wave", f_spin / 1e9, "GHz", ".2f")
show("Displacement/conduction current, Ni", displacement, "", ".1e")
show("Isolated strip width", width * 1e6, "um", ".0f")
show("Isolated strip R/Rdc, zero-thickness limit", crowding, "", ".2f")
print("OK")
```

Printed output:

```
Copper layer thickness: 60 nm
Nickel layer thickness: 30 nm
Number of periods: 30
Total thickness: 2.70 um
Copper conductivity (rough): 58 MS/m
Nickel conductivity (rough): 14 MS/m
Mean conductivity: 43.33 MS/m
Nickel mu0*Ms (rough): 0.60 T
Bias field mu0*H: 0.05 T
Nickel g factor (rough): 2.2
gamma/(2 pi): 30.79 GHz/T
Required nickel relative permeability: -2.000
Least-R permeability by search, 60/30 nm: -2.0002
Least-R permeability by search, 45/45 nm: -1.0001
Least-R permeability by search, 65/25 nm: -2.6000
Ferromagnetic resonance: 5.55 GHz
Working frequency: 12.41 GHz
Antiresonance: 20.01 GHz
Skin depth of copper: 0.593 um
Skin depth at mean conductivity, mu=1: 0.686 um
Residual penetration length: 13.59 um
Laminate dc sheet resistance: 8.547 mOhm/sq
Laminate R, lossless: 8.659 mOhm/sq
Lossless excess over dc: 1.31 %
Excess from formula: 1.31 %
Excess, layers twice as thick: 5.20 %
Solid copper R, same thickness: 29.06 mOhm/sq
Laminate R with mu_f=1: 33.61 mOhm/sq
Far/near |E|, lossless laminate: 0.9804
Far/near |E|, laminate with mu_f=1: 0.0391
Mean permeability giving 10 % rise: 0.0685
Nickel damping alpha (rough): 0.040
Damped nickel permeability, real part: -1.965
Damped nickel permeability, loss part: 0.331
Laminate R with damping: 16.70 mOhm/sq
Same from averaged formula: 16.69 mOhm/sq
  of which Joule loss: 9.94 mOhm/sq
  of which magnetic loss: 6.76 mOhm/sq
Far/near |E| with damping: 0.304
Damping alpha for R 10 % above dc: 0.00308
Damped R at 0.9 working frequency: 22.24 mOhm/sq
Damped R at 1.1 working frequency: 19.35 mOhm/sq
Copper mean free path (rough): 40 nm
Thin-layer/bulk copper conductivity: 0.768
Lossless R, thin-layer copper: 10.86 mOhm/sq
Damped R, thin-layer copper: 19.19 mOhm/sq
Warming assumed: 75 K
Resistivity rise assumed: 30 %
Magnetization drop assumed: 5 %
Damped R when warm, bulk copper: 19.56 mOhm/sq
Nickel exchange stiffness (rough): 10 pJ/m
First standing spin wave: 23.15 GHz
Displacement/conduction current, Ni: 4.9e-08
Isolated strip width: 20 um
Isolated strip R/Rdc, zero-thickness limit: 1.57
OK
```
